# Does coexisting ferroelectric and magnetic order imply strong magnetoelectric coupling?: a program that tests the result

```python
"""
Result under test: ferroelectric and magnetic order can coexist while the
magnetoelectric coefficient alpha = dP/dH is zero or far below its stability
ceiling sqrt((dP/dE) (mu0 dM/dH)). In this one-axis model, with its weak even coupling
and no magnetic field, reversing P does not reverse M.

Symbols: p = P/P0 reduced polarization, m = M/(n mu) reduced magnetization,
lam = fractional change of exchange caused by the polar distortion,
u = oxygen shift relative to magnetic ions, d = magnetic ion-oxygen distance,
E = electric field, B = mu0 H = magnetic drive, T = temperature.
Free energies inside the functions are per magnetic site in units k*T_MAG.
Material parameters are round, rough values in the regime of Bi2NiMnO6.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

EPS0, MU0, KB, QE = const.epsilon_0, const.mu_0, const.k, const.e
MU_B = const.physical_constants["Bohr magneton"][0]
P0 = 0.20                 # C/m^2
CHI = 100.0               # electric susceptibility
T_MAG = 140.0             # K, nonpolar magnetic ordering temperature
T_FE = 485.0              # K, ferroelectric ordering temperature
T_USE = 100.0             # K
CELL = 0.39e-9            # m
SHIFT = 0.01e-9           # m
MOMENT = 2.5 * MU_B       # J/T per magnetic site
VOLUME = CELL**3
DENSITY = 1 / VOLUME
BOND = CELL / 2
K0 = KB * T_MAG
DEPTH = P0**2 * VOLUME / (8 * EPS0 * CHI * K0)
LAM = -5 * (SHIFT / BOND)**2
MV_CM = 1e8               # V/m in one MV/cm


def mean_exchange(shift, tilt=0.0):
    """Relative exchange averaged over three axes and both tilt signs."""
    values = []
    for axis in range(3):
        along = np.eye(3)[axis]
        across = (np.ones(3) - along) / np.sqrt(2)
        for sign in (-1, 1):
            oxygen = np.asarray(shift) + sign * tilt * across
            r1, r2 = along - oxygen, -along - oxygen
            l1, l2 = np.linalg.norm(r1), np.linalg.norm(r2)
            values.append((r1 @ r2 / (l1 * l2))**2 * (l1 * l2)**-7)
    return np.mean(values)


def free_energy(p, m, lam, T, E, B):
    up, down = (1 + m) / 2, (1 - m) / 2
    entropy = -up * np.log(up) - down * np.log(down)
    return (DEPTH * (p**4 - 2 * p**2) - 0.5 * (1 + lam * p**2) * m**2
            - T / T_MAG * entropy - E * P0 * VOLUME / K0 * p
            - MOMENT * B / K0 * m)


def equilibrium(lam=LAM, T=T_USE, E=0.0, B=0.0, start=(1.0, 0.8)):
    """Newton search in (p, y), m = tanh(y), checked as a minimum."""
    tiny, h = 1e-30, 1e-6

    def gradient(x):
        p, m = x[0], np.tanh(x[1])
        return np.array([
            free_energy(p + 1j*tiny, m + 0j, lam, T, E, B).imag / tiny,
            free_energy(p + 0j, m + 1j*tiny, lam, T, E, B).imag / tiny])

    x = np.array([start[0], np.arctanh(start[1])])
    for _ in range(100):
        jacobian = np.column_stack([
            (gradient(x + h*axis) - gradient(x - h*axis)) / (2*h)
            for axis in np.eye(2)])
        change = np.linalg.solve(jacobian, gradient(x))
        x = x - change
        if np.max(np.abs(change)) < 1e-13:
            break
    assert np.max(np.abs(gradient(x))) < 1e-9
    p, m = x[0], np.tanh(x[1])
    base = free_energy(p, m, lam, T, E, B)
    for dp, dm in itertools.product((-1e-3, 0, 1e-3), repeat=2):
        if dp or dm:
            assert free_energy(p + dp, m + dm, lam, T, E, B) > base
    return np.array([p, m])


def measured_response(lam):
    """Susceptibilities from finite changes of the applied fields."""
    dE, dB = 1e5, 0.05
    scale = np.array([P0, DENSITY * MOMENT])
    by_E = (equilibrium(lam, E=dE) - equilibrium(lam, E=-dE)) * scale / (2*dE)
    by_B = (equilibrium(lam, B=dB) - equilibrium(lam, B=-dB)) * scale / (2*dB)
    return by_E[0], by_E[1], by_B[0], by_B[1]


def hessian_response(lam):
    """Derived alpha and its signed fraction of the ceiling."""
    p, m = equilibrium(lam)
    f_pp = p**2 / (EPS0 * CHI)
    f_mm = DENSITY * (KB*T_USE / (1 - m**2) - K0 * (1 + lam*p**2))
    g = -2 * DENSITY * lam * K0 * p * m / P0
    alpha = -MU0 * DENSITY * MOMENT * g / (f_pp * f_mm - g**2)
    return alpha, -g / np.sqrt(f_pp * f_mm)


def pulse(E=0.0, B=0.0, spin_rate=1.0, artificial=0.0):
    """Apply a field pulse, remove it, and return final state and m history."""
    state, history = equilibrium(), []
    for field_E, field_B in ((E, B), (0.0, 0.0)):
        def flow(_, x):
            p, m = x
            force = (-4*DEPTH*(p**3-p) + LAM*p*m**2
                     + field_E*P0*VOLUME/K0 + artificial*m)
            local = ((1+LAM*p**2)*m + MOMENT*field_B/K0 + artificial*p)
            return [force, spin_rate*(np.tanh(local*T_MAG/T_USE)-m)]
        result = solve_ivp(flow, (0, 600), state, method="LSODA",
                           rtol=1e-8, atol=1e-10)
        state = result.y[:, -1]
        history.extend(result.y[1])
    return state, np.array(history)


def alpha_for_spin(spin):
    """Alpha for a quantum spin with unchanged moment and ordering scale."""
    exchange = 3 * spin / (spin + 1)

    def polarization(B):
        p, m = 1.0, 0.8
        for _ in range(1000):
            x = (exchange*(1+LAM*p**2)*m + MOMENT*B/K0) * T_MAG/T_USE
            c = (2*spin + 1) / (2*spin)
            m = c/np.tanh(c*x) - 1/(2*spin*np.tanh(x/(2*spin)))
            p = np.sqrt(1 + LAM*exchange*m**2/(4*DEPTH))
        return P0 * p
    return MU0 * (polarization(0.05) - polarization(-0.05)) / 0.1


# Exchange modulation from explicit displaced bonds, in several directions.
directions = [np.array(v, float) / np.linalg.norm(v)
              for v in ((1, 0, 0), (1, 1, 0), (1, -1, 0), (1, 1, 1), (1, 2, 3))]
small = 0.01
for direction in directions:
    change = mean_exchange(small * direction) - 1
    assert abs(change / (-5*small**2) - 1) < 0.01
bond_lam = mean_exchange(SHIFT/BOND*directions[3]) - 1
assert abs(bond_lam / LAM - 1) < 0.06  # next power of (u/d)^2
tilt = np.tan(np.deg2rad(10))
tilted = [mean_exchange(SHIFT/BOND*v, tilt)/mean_exchange(np.zeros(3), tilt)-1
          for v in directions]
assert max(np.abs(tilted)) < 0.05

# Coexistence without coupling, then response formulas at several strengths.
p_free, m_free = equilibrium(0.0)
free_response = measured_response(0.0)
assert p_free > 0.9 and m_free > 0.5
assert abs(MU0 * free_response[2]) < 1e-16
for lam in (LAM, -0.10, 0.30):
    pE, mE, pB, mB = measured_response(lam)
    alpha_formula, fraction_formula = hessian_response(lam)
    ceiling_measured = MU0 * np.sqrt(pE * mB)
    assert abs(MU0*pB / alpha_formula - 1) < 2e-3
    assert abs(mE / pB - 1) < 2e-3
    assert abs(MU0*pB/ceiling_measured / fraction_formula - 1) < 2e-3
    assert abs(MU0*pB) < ceiling_measured

p_eq, m_eq = equilibrium()
p_formula = np.sqrt(1 + 2*EPS0*CHI*DENSITY*LAM*K0*m_eq**2/P0**2)
assert abs(p_eq - p_formula) < 1e-8
T_polar = T_MAG * (1 + LAM)
assert abs(equilibrium(T=T_polar-0.3, start=(1, 0.3))[1]) > 0.05
assert abs(equilibrium(T=T_polar+0.3, start=(1, 0.3))[1]) < 1e-3

# Switching with fast and slow spins, and a control that must reverse both.
E_c = P0 / (3*np.sqrt(3)*EPS0*CHI)
assert pulse(E=-0.93*E_c)[0][0] > 0
assert pulse(E=-1.05*E_c)[0][0] < 0
E_pulse, B_pulse = -1.0*MV_CM, -20.0
for rate in (0.1, 10.0):
    electric_end, m_history = pulse(E=E_pulse, spin_rate=rate)
    assert np.allclose(electric_end, [-p_eq, m_eq], atol=1e-5)
    assert min(m_history) > 0.5
magnetic_end, _ = pulse(B=B_pulse)
assert np.allclose(magnetic_end, [p_eq, -m_eq], atol=1e-5)
control_end, _ = pulse(E=E_pulse, artificial=0.2)
assert control_end[0] < 0 and control_end[1] < 0

alpha, fraction = hessian_response(LAM)
pE, mE, pB, mB = measured_response(LAM)
ceiling = MU0 * np.sqrt(pE * mB)
delta_P = (equilibrium(B=1.0)[0] - p_eq) * P0
delta_m = equilibrium(E=0.1*MV_CM)[1] - m_eq
alpha_half = alpha_for_spin(0.5)
assert abs(alpha_half / alpha - 1) < 2e-3
assert abs(fraction) < 0.05
assert abs(delta_P/(P0*p_eq)) < 0.01 and abs(delta_m/m_eq) < 0.01
strain_P = 5.0 * 1e-5     # rough C/m^2 per strain times rough strain
anisotropy = 1e5         # rough J/m^3
breakdown = 2 * MV_CM    # rough film value
P_drift = np.sqrt((T_FE-T_polar)/(T_FE-T_USE)) - 1
to_meV = 1e3 / QE

print("INPUTS (round, rough Bi2NiMnO6 regime)")
print(f"Uncoupled polarization P0: {P0*100:.1f} uC/cm2")
print(f"Electric susceptibility: {CHI:.0f} (dimensionless)")
print(f"Nonpolar magnetic ordering temperature: {T_MAG:.0f} K")
print(f"Ferroelectric ordering temperature: {T_FE:.0f} K")
print(f"Temperature of use: {T_USE:.0f} K")
print(f"Moment per magnetic site: {MOMENT/MU_B:.2f} Bohr magnetons")
print(f"Cell edge: {CELL*1e9:.3f} nm; bond d: {BOND*1e9:.3f} nm")
print(f"Relative oxygen shift u: {SHIFT*1e9:.3f} nm")
print("COUPLING AND EQUILIBRIUM")
print(f"Exchange change lambda: {LAM*100:.3f} %")
print(f"Explicit-bond exchange change, shift along 111: {bond_lam*100:.3f} %")
print(f"Magnetic ordering temperature in polar state: {T_polar:.2f} K")
print(f"Reduced magnetization m: {m_eq:.4f}")
print(f"Coupled equilibrium polarization: {p_eq*P0*100:.3f} uC/cm2")
print(f"Polarization change due to magnetism: {(p_eq-1)*100:.3f} %")
print(f"Ferroelectric well depth: {DEPTH*K0*to_meV:.3f} meV/site")
print(f"Exchange energy size: {0.5*K0*m_eq**2*to_meV:.3f} meV/site")
coupling_energy = -0.5*LAM*K0*p_eq**2*m_eq**2*to_meV
print(f"Coupling energy: {coupling_energy:.4f} meV/site")
print("LINEAR RESPONSE")
print(f"Alpha magnitude, lambda=0: {abs(MU0*free_response[2])*1e12:.3f} ps/m")
print(f"Alpha from formula: {alpha*1e12:.3f} ps/m")
print(f"Alpha from changed magnetic field: {MU0*pB*1e12:.3f} ps/m")
print(f"Alpha from changed electric field: {MU0*mE*1e12:.3f} ps/m")
print(f"Stability ceiling: {ceiling*1e12:.1f} ps/m")
print(f"Magnitude of alpha / ceiling: {abs(fraction)*100:.3f} %")
alpha_double = hessian_response(4*LAM)[0]
print(f"Alpha if u is doubled: {alpha_double*1e12:.2f} ps/m")
print(f"Polarization change by 1 T: {delta_P*100:.5f} uC/cm2")
print(f"Relative polarization change by 1 T: {delta_P/(P0*p_eq)*100:.5f} %")
print(f"Relative M change by 0.1 MV/cm: {delta_m/m_eq*100:.5f} %")
print("SWITCHING (final p,m; dimensionless)")
print(f"Initial state: {p_eq:.4f}, {m_eq:.4f}")
print(f"Uncoupled electric coercive field: {E_c/MV_CM:.3f} MV/cm")
print(f"After {E_pulse/MV_CM:.1f} MV/cm: "
      f"{electric_end[0]:.4f}, {electric_end[1]:.4f}")
print(f"Range of m in electric pulse: {min(m_history):.4f} to "
      f"{max(m_history):.4f}")
print(f"After {B_pulse:.0f} T: {magnetic_end[0]:.4f}, {magnetic_end[1]:.4f}")
print(f"Artificial PM control: {control_end[0]:.4f}, {control_end[1]:.4f}")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"Alpha for spin 1: {alpha_for_spin(1)*1e12:.2f} ps/m")
print(f"Alpha for spin 3/2: {alpha_for_spin(1.5)*1e12:.2f} ps/m")
print(f"Lambda range, one non-rigid 160-degree bond pattern: {min(tilted)*100:.2f} to "
      f"{max(tilted)*100:.2f} %")
print(f"Strain-mediated polarization: {strain_P*100:.4f} uC/cm2")
print(f"Magnetic anisotropy: {anisotropy*VOLUME*to_meV:.4f} meV/site")
print(f"Maximum demagnetizing field: {MU0*DENSITY*MOMENT*m_eq:.3f} T")
print(f"P0 drift from use to magnetic transition: {P_drift*100:.2f} %")
print(f"Electric pulse / rough breakdown: {abs(E_pulse)/breakdown:.2f}")
print("PASS")
```

Output:

```
INPUTS (round, rough Bi2NiMnO6 regime)
Uncoupled polarization P0: 20.0 uC/cm2
Electric susceptibility: 100 (dimensionless)
Nonpolar magnetic ordering temperature: 140 K
Ferroelectric ordering temperature: 485 K
Temperature of use: 100 K
Moment per magnetic site: 2.50 Bohr magnetons
Cell edge: 0.390 nm; bond d: 0.195 nm
Relative oxygen shift u: 0.010 nm
COUPLING AND EQUILIBRIUM
Exchange change lambda: -1.315 %
Explicit-bond exchange change, shift along 111: -1.309 %
Magnetic ordering temperature in polar state: 138.16 K
Reduced magnetization m: 0.8048
Coupled equilibrium polarization: 19.877 uC/cm2
Polarization change due to magnetism: -0.616 %
Ferroelectric well depth: 2.091 meV/site
Exchange energy size: 3.907 meV/site
Coupling energy: 0.0507 meV/site
LINEAR RESPONSE
Alpha magnitude, lambda=0: 0.000 ps/m
Alpha from formula: -44.519 ps/m
Alpha from changed magnetic field: -44.519 ps/m
Alpha from changed electric field: -44.519 ps/m
Stability ceiling: 2526.4 ps/m
Magnitude of alpha / ceiling: 1.762 %
Alpha if u is doubled: -220.47 ps/m
Polarization change by 1 T: -0.00339 uC/cm2
Relative polarization change by 1 T: -0.01708 %
Relative M change by 0.1 MV/cm: -0.10835 %
SWITCHING (final p,m; dimensionless)
Initial state: 0.9938, 0.8048
Uncoupled electric coercive field: 0.435 MV/cm
After -1.0 MV/cm: -0.9938, 0.8048
Range of m in electric pulse: 0.7977 to 0.8144
After -20 T: 0.9938, -0.8048
Artificial PM control: -1.1061, -0.9176
NEGLECTED EFFECTS (rough sizes)
Alpha for spin 1: -45.28 ps/m
Alpha for spin 3/2: -45.24 ps/m
Lambda range, one non-rigid 160-degree bond pattern: -1.01 to -0.02 %
Strain-mediated polarization: 0.0050 uC/cm2
Magnetic anisotropy: 0.0370 meV/site
Maximum demagnetizing field: 0.395 T
P0 drift from use to magnetic transition: -5.09 %
Electric pulse / rough breakdown: 0.50
PASS
```
